# One white-noise run for thermal emission at every temperature: verification in Python

```python
"""
Result under test: a linear isothermal emitter with temperature-independent
permittivity is driven ONCE by a white Langevin force of reference energy Theta0.
Its flux spectrum at any temperature T is
    q(w, T) = q0(w) * Theta(w, T) / Theta0,
    Theta = hbar w / (exp(hbar w / k T) - 1).
Symbols: nu = wavenumber; eps = permittivity; alpha = normal emissivity;
s, g, w0 = oscillator coupling, damping, resonance in units of the time step;
e, h, p = electric field, magnetic field, polarisation in scaled units, in which
cell length, time step, speed of light and Theta0/(eps0*area) all equal one.
Then alpha = 2 * (two-sided spectral density of the outgoing field e).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, trapezoid

H, C, KB = const.h, const.c, const.k

# ---------------- film (rough silica-like values) and grid ----------------
EPS_INF = 2.1
MAIN = (1070.0, 0.7, 70.0)         # resonance cm^-1, strength, damping cm^-1
THICKNESS = 1.0e-6                 # m
CELLS = 20
DZ = THICKNESS / CELLS
DT = DZ / C
W0 = 2 * np.pi * MAIN[0] * 100 * DZ
G = 2 * np.pi * MAIN[2] * 100 * DZ
S = MAIN[1] * W0**2
WARMUP, STRIDE, SAMPLES = 4000, 8, 2000
STEPS = WARMUP + STRIDE * SAMPLES
RUNS = 400


def theta(nu_cm, temp):
    """Mean thermal energy of a mode without zero-point part, in J."""
    energy = H * C * 100 * np.asarray(nu_cm, dtype=float)
    return energy / np.expm1(energy / (KB * temp))


def permittivity(nu, poles):
    eps = EPS_INF + 0j
    for nu0, strength, damping in poles:
        eps = eps + strength * nu0**2 / (nu0**2 - nu**2 - 1j * damping * nu)
    return eps


def absorptance(nu, poles=(MAIN,), angle=0.0, pol="s"):
    """1 - R - T of the free-standing slab."""
    eps = permittivity(nu, poles)
    q0, q1 = np.cos(angle), np.sqrt(eps - np.sin(angle)**2)
    if pol == "s":
        r = (q0 - q1) / (q0 + q1)
    else:
        r = (eps * q0 - q1) / (eps * q0 + q1)
    phase = np.exp(1j * q1 * 2 * np.pi * nu * 100 * THICKNESS)
    den = 1 - r**2 * phase**2
    refl = r * (1 - phase**2) / den
    tran = (1 - r**2) * phase / den
    return 1 - abs(refl)**2 - abs(tran)**2


def radiance(nu, alpha, temp):
    """Normal radiance, both polarisations, W m^-2 sr^-1 (last axis = nu)."""
    weight = 2 * C * (100 * nu)**2 * theta(nu, temp)
    return trapezoid(alpha * weight, 100 * nu, axis=-1)


def simulate(force, runs):
    """Time-stepped Maxwell-Langevin film; returns outgoing fields."""
    e = np.zeros((CELLS + 2, runs))
    h = np.zeros((CELLS + 1, runs))
    p = np.zeros((CELLS, runs))
    p_old = np.zeros((CELLS, runs))
    out = np.empty((SAMPLES, 2, runs))
    c_now = (2 - W0**2) / (1 + G / 2)
    c_old = (1 - G / 2) / (1 + G / 2)
    c_drive = 1 / (1 + G / 2)
    for n in range(STEPS):
        h -= e[1:] - e[:-1]
        drive = S * e[1:-1]
        drive += force(n)
        p_new = c_now * p - c_old * p_old + c_drive * drive
        left, right = e[1].copy(), e[-2].copy()
        e[1:-1] -= (h[1:] - h[:-1] + p_new - p) / EPS_INF
        e[0], e[-1] = left, right        # exact outgoing wave in vacuum
        p_old, p = p, p_new
        if n >= WARMUP and (n - WARMUP) % STRIDE == 0:
            out[(n - WARMUP) // STRIDE, 0] = left
            out[(n - WARMUP) // STRIDE, 1] = right
    return out


bin_width = 1 / (STRIDE * SAMPLES * DZ * 100)          # cm^-1
bins = np.arange(round(800 / bin_width), round(1400 / bin_width) + 1)
nu = bins * bin_width
window = 0.5 - 0.5 * np.cos(2 * np.pi * np.arange(SAMPLES) / SAMPLES)


def emissivity_runs(fields):
    """Emissivity estimate of each run, mean of both sides: (runs, bins)."""
    spec = np.fft.rfft(fields * window[:, None, None], axis=0)[bins]
    density = STRIDE * np.abs(spec)**2 / np.sum(window**2)
    return 2 * density.mean(axis=1).T


# ---------------- one white-noise ensemble against slab absorptance --------
rng = np.random.default_rng(2024)
amp = np.sqrt(2 * S * G)
white = simulate(lambda n: amp * rng.standard_normal((CELLS, RUNS)), RUNS)
alpha_runs = emissivity_runs(white)
alpha_mc = alpha_runs.mean(axis=0)
alpha_se = alpha_runs.std(axis=0, ddof=1) / np.sqrt(RUNS)
alpha_slab = absorptance(nu)
z_rms = np.sqrt(np.mean(((alpha_mc - alpha_slab) / alpha_se)**2))
assert z_rms < 1.6        # sampling scatter plus small window broadening


# ---------------- noise-free sum over cell sources: grid error, halves -----
def source_sum(nu_cm):
    """Expected emissivity to the right from each cell of the grid."""
    phi = 2 * np.pi * nu_cm * 100 * DZ
    w2 = 4 * np.sin(phi / 2)**2
    resp = W0**2 - w2 - 1j * G * np.sin(phi)
    mat = np.diag(np.full(CELLS, -2 + w2 * (EPS_INF + S / resp)))
    mat = mat + np.eye(CELLS, k=1) + np.eye(CELLS, k=-1)
    mat[0, 0] += np.exp(1j * phi)
    mat[-1, -1] += np.exp(1j * phi)
    green = np.linalg.inv(mat)[-1]
    return 2 * 2 * S * G * np.abs(green * w2 / resp)**2


def near_half_absorption(nu_cm):
    """Absorption in the lit half, integrated over the internal field."""
    eps = permittivity(nu_cm, (MAIN,))
    n, k = np.sqrt(eps), 2 * np.pi * nu_cm * 100
    r = (1 - n) / (1 + n)
    round_trip = np.exp(2j * n * k * THICKNESS)
    forward = 2 / (1 + n) / (1 - r**2 * round_trip)
    z = np.linspace(0, THICKNESS / 2, 201)
    field = forward * (np.exp(1j * n * k * z)
                       - r * round_trip * np.exp(-1j * n * k * z))
    return simpson(k * eps.imag * np.abs(field)**2, x=z)


cells_alpha = np.array([source_sum(v) for v in nu])
alpha_grid = cells_alpha.sum(axis=1)
near = cells_alpha[:, CELLS // 2:].sum(axis=1)
far = alpha_grid - near
near_ref = np.array([near_half_absorption(v) for v in nu])
grid_err = np.max(np.abs(alpha_grid - alpha_slab))
half_err = np.max(np.abs(near - near_ref))
assert grid_err < 0.01 and half_err < 0.01     # second-order grid error

# ---------------- direct thermal drive at 300 K against reweighting --------
pair_runs, T_DIRECT = 20, 300.0
pair = amp * rng.standard_normal((STEPS, CELLS, pair_runs))
spec_white = emissivity_runs(simulate(lambda n: pair[n], pair_runs)).mean(axis=0)
nu_all = np.fft.rfftfreq(STEPS) / (DZ * 100)
shape = np.ones_like(nu_all)
shape[1:] = theta(nu_all[1:], T_DIRECT) / (KB * T_DIRECT)
pair = np.fft.rfft(pair, axis=0)
pair *= np.sqrt(shape)[:, None, None]
pair = np.fft.irfft(pair, n=STEPS, axis=0)
spec_thermal = emissivity_runs(simulate(lambda n: pair[n], pair_runs)).mean(axis=0)
del pair
predicted = spec_white * theta(nu, T_DIRECT) / (KB * T_DIRECT)
bin_dev = np.max(np.abs(spec_thermal / predicted - 1))
flux_dev = spec_thermal.sum() / predicted.sum() - 1
assert bin_dev < 0.05 and abs(flux_dev) < 0.01   # finite resolution, and aliasing from STRIDE

# ---------------- radiance at several temperatures from the one ensemble ---
fine = np.linspace(800, 1400, 2401)
temps = (300.0, 400.0, 600.0)
L_runs = {T: radiance(nu, alpha_runs, T) for T in temps}
L_mc = {T: L_runs[T].mean() for T in temps}
L_err = {T: L_runs[T].std(ddof=1) / np.sqrt(RUNS) / L_mc[T] for T in temps}
L_ref = {T: radiance(fine, absorptance(fine), T) for T in temps}
for T in temps:
    assert abs(L_mc[T] / L_ref[T] - 1) < 4 * L_err[T] + 0.01
ratio = L_mc[600.0] / L_mc[300.0]
ratio_ref = L_ref[600.0] / L_ref[300.0]
ratio_err = np.std(L_runs[600.0] / L_mc[600.0] - L_runs[300.0] / L_mc[300.0],
                   ddof=1) / np.sqrt(RUNS)
separate_err = np.hypot(L_err[300.0], L_err[600.0])
assert ratio_err < 0.5 * separate_err
assert abs(ratio / ratio_ref - 1) < 4 * ratio_err + 0.01

# blackbody limit of the radiance formula
wide = np.linspace(0.5, 12000, 24000)
black = radiance(wide, np.ones_like(wide), 300.0)
assert abs(black * np.pi / (const.sigma * 300.0**4) - 1) < 1e-4

# ---------------- where one common weight fails ----------------------------
hot_near = radiance(nu, near, 400.0) + radiance(nu, far, 300.0)
hot_far = radiance(nu, near, 300.0) + radiance(nu, far, 400.0)
assert hot_near > 1.05 * hot_far


def variance(kt, quartic):
    """Boltzmann variance of x in the potential x^2/2 + quartic*x^4."""
    def boltz(x):
        return np.exp(-(x**2 / 2 + quartic * x**4) / kt)
    top = quad(lambda x: x**2 * boltz(x), -15, 15)[0]
    return top / quad(boltz, -15, 15)[0]


linear_gain = variance(2, 0.0) / variance(1, 0.0)
quartic_gain = variance(2, 0.1) / variance(1, 0.1)
assert abs(linear_gain - 2) < 1e-6 and quartic_gain < 1.8

# several poles: independent white forces reproduce the total dissipation
EXTRA = ((457.0, 0.9, 45.0), (810.0, 0.08, 60.0))      # rough weaker bands
all_poles = (MAIN,) + EXTRA
from_forces = sum(2 * f * a**2 * b / abs(a**2 - fine**2 - 1j * b * fine)**2
                  for a, f, b in all_poles)
from_loss = 2 * permittivity(fine, all_poles).imag / fine
assert np.allclose(from_forces, from_loss, rtol=1e-10)

# ---------------- size of neglected effects --------------------------------
SHIFT, BROADEN = -0.01, 0.20                            # assumed, 300 to 600 K
nu_hot = MAIN[0] * (1 + SHIFT)
hot_pole = (nu_hot, MAIN[1] * (MAIN[0] / nu_hot)**2, MAIN[2] * (1 + BROADEN))
drift = radiance(fine, absorptance(fine, (hot_pole,)), 600.0) / L_ref[600.0] - 1
extra_in = radiance(fine, absorptance(fine, all_poles), 300.0) / L_ref[300.0] - 1
broad = np.linspace(300, 2000, 3401)
extra_broad = (radiance(broad, absorptance(broad, all_poles), 300.0)
               / radiance(broad, absorptance(broad), 300.0) - 1)
tilt = np.radians(30)
alpha_tilt = 0.5 * (absorptance(fine, angle=tilt, pol="s")
                    + absorptance(fine, angle=tilt, pol="p"))
oblique = radiance(fine, alpha_tilt, 400.0) / L_ref[400.0] - 1
KAPPA = 1.4                                             # W/(m K), rough
drop = const.sigma * 600.0**4 * THICKNESS / KAPPA

# ---------------- report ----------------------------------------------------
print(f"film thickness {THICKNESS*1e6:.1f} um, cells {CELLS}, cell {DZ*1e9:.0f} nm")
print(f"eps_inf {EPS_INF}, strength {MAIN[1]}")
print(f"resonance {MAIN[0]:.0f} cm^-1, damping {MAIN[2]:.0f} cm^-1")
print(f"time step {DT*1e15:.4f} fs, steps {STEPS}, warm-up steps {WARMUP}")
print(f"runs {RUNS}, bin width {bin_width:.2f} cm^-1, bins {len(nu)}")
print("nu (cm^-1), emissivity: simulated, standard error, slab formula")
for target in (900, 1000, 1075, 1150, 1250, 1350):
    i = int(np.argmin(abs(nu - target)))
    print(f"  {nu[i]:.1f}  {alpha_mc[i]:.4f}  {alpha_se[i]:.4f}  {alpha_slab[i]:.4f}")
print(f"rms deviation in standard errors {z_rms:.2f}")
print(f"largest grid error of emissivity {grid_err:.5f}")
print(f"largest error of near-half emissivity {half_err:.5f}")
print(f"direct 300 K drive: runs {pair_runs}, largest bin deviation {100*bin_dev:.2f} %")
print(f"direct 300 K drive: summed flux deviation {100*flux_dev:.3f} %")
print("T (K), Theta/kT at resonance, Theta at resonance (meV)")
for T in temps:
    th = float(theta(MAIN[0], T))
    print(f"  {T:.0f}  {th/(KB*T):.5f}  {th/const.e*1e3:.4f}")
print("T (K), radiance 800-1400 cm^-1 (W m^-2 sr^-1): simulated, slab; error %")
for T in temps:
    print(f"  {T:.0f}  {L_mc[T]:.3f}  {L_ref[T]:.3f}  {100*L_err[T]:.2f}")
print(f"net radiance 400 K film, 300 K surroundings {L_mc[400.0]-L_mc[300.0]:.3f} W m^-2 sr^-1")
print(f"radiance ratio 600 K/300 K: simulated {ratio:.3f}, slab {ratio_ref:.3f}")
print(f"ratio error: shared noise {100*ratio_err:.2f} %, separate runs {100*separate_err:.2f} %")
print(f"near half 400 K, far half 300 K: {hot_near:.3f} W m^-2 sr^-1")
print(f"near half 300 K, far half 400 K: {hot_far:.3f} W m^-2 sr^-1")
print(f"variance gain on doubling T: linear {linear_gain:.3f}, quartic {quartic_gain:.3f}")
print(f"assumed drift to 600 K: resonance {100*SHIFT:.0f} %, damping {100*BROADEN:+.0f} %")
print(f"  radiance change at 600 K {100*drift:+.2f} %")
for a, f, b in EXTRA:
    print(f"weaker band: {a:.0f} cm^-1, strength {f}, damping {b:.0f} cm^-1")
print(f"  radiance change at 300 K, 800-1400 cm^-1: {100*extra_in:+.1f} %")
print(f"  radiance change at 300 K, 300-2000 cm^-1: {100*extra_broad:+.1f} %")
print(f"radiance at 30 degrees against normal, 400 K: {100*oblique:+.1f} %")
print(f"conductivity {KAPPA} W/(m K): film drop at 600 K below {drop*1e3:.2f} mK")
print("every check passed")
```

It prints:

```
film thickness 1.0 um, cells 20, cell 50 nm
eps_inf 2.1, strength 0.7
resonance 1070 cm^-1, damping 70 cm^-1
time step 0.1668 fs, steps 20000, warm-up steps 4000
runs 400, bin width 12.50 cm^-1, bins 49
nu (cm^-1), emissivity: simulated, standard error, slab formula
  900.0  0.1060  0.0050  0.1032
  1000.0  0.2756  0.0113  0.2698
  1075.0  0.4963  0.0192  0.5200
  1150.0  0.4471  0.0191  0.4338
  1250.0  0.2527  0.0108  0.2447
  1350.0  0.1224  0.0056  0.1232
rms deviation in standard errors 1.21
largest grid error of emissivity 0.00031
largest error of near-half emissivity 0.00033
direct 300 K drive: runs 20, largest bin deviation 2.06 %
direct 300 K drive: summed flux deviation 0.046 %
T (K), Theta/kT at resonance, Theta at resonance (meV)
  300  0.03049  0.7883
  400  0.08379  2.8882
  600  0.21362  11.0449
T (K), radiance 800-1400 cm^-1 (W m^-2 sr^-1): simulated, slab; error %
  300  11.823  11.914  0.95
  400  44.550  44.908  0.95
  600  178.271  179.727  0.95
net radiance 400 K film, 300 K surroundings 32.728 W m^-2 sr^-1
radiance ratio 600 K/300 K: simulated 15.078, slab 15.085
ratio error: shared noise 0.20 %, separate runs 1.34 %
near half 400 K, far half 300 K: 30.782 W m^-2 sr^-1
near half 300 K, far half 400 K: 26.034 W m^-2 sr^-1
variance gain on doubling T: linear 2.000, quartic 1.635
assumed drift to 600 K: resonance -1 %, damping +20 %
  radiance change at 600 K +9.54 %
weaker band: 457 cm^-1, strength 0.9, damping 45 cm^-1
weaker band: 810 cm^-1, strength 0.08, damping 60 cm^-1
  radiance change at 300 K, 800-1400 cm^-1: +17.4 %
  radiance change at 300 K, 300-2000 cm^-1: +96.0 %
radiance at 30 degrees against normal, 400 K: +8.9 %
conductivity 1.4 W/(m K): film drop at 600 K below 5.25 mK
every check passed
```
